**Two-mode zero-zero overlap with Duschinsky rotation**

The program evaluates $S=2(\det A\det B)^{1/4}\det(A+B)^{-1/2}\exp[-d^TA(A+B)^{-1}Bd/2]$. Here $A$ and $B$ are the initial and final Gaussian matrices in the initial normal coordinates, and $d$ is the displacement of the final minimum. It asserts agreement of the explicit and Cholesky forms with quadrature for eight random cases, and of the worked example with diagonalization in an oscillator basis. It also asserts the small-angle slopes, the prefactor ratio, the two degenerate-mode limits and the thermal weights. For the rough SiO$_2$ example at $20^\circ$, $S^2=5.02\times10^{-4}$. Neglecting rotation gives 0.417 of this value if $d$ is kept in the initial modes, and 1.60 times it if the displacement is kept in the final modes. Further output gives rough sizes for the effects of temperature, anharmonicity of the final-state stretch, an electric-field force on the final state, and polar lattice relaxation. The Morse factors, 0.94 and 1.05 for the two bond directions, keep the initial stretch harmonic. With the stretch anharmonic in both states they become 1.10 and 0.92, so the correction changes sign.

## Numerical check

```python
"""
Zero-zero vibrational overlap of a two-mode trap with rotated normal modes.

Result under test:
  S = 2 (det A det B)^(1/4) / sqrt(det(A+B)) * exp(-d.A(A+B)^-1 B.d / 2)
Q : mass-weighted coordinates along the initial modes (angstrom sqrt(u))
d : position of the final minimum in Q; final modes are J(Q - d)
J : [[cos t, sin t], [-sin t, cos t]], t = rotation angle
a, b : initial and final angular frequencies divided by hbar, 1/(u angstrom^2)
A = diag(a), B = J^T diag(b) J
Neglect of mixing sets J = 1 and keeps either d (recipe I) or J d (recipe F).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, solve_triangular

# hbar^2 in eV u angstrom^2
HBAR2 = const.hbar**2 / (const.atomic_mass * const.e) * 1e20


def rotation(theta):
    c, s = np.cos(theta), np.sin(theta)
    return np.array([[c, s], [-s, c]])


def big_det(a, b, theta):
    return ((a[0] + b[0]) * (a[1] + b[1])
            + np.sin(theta)**2 * (a[1] - a[0]) * (b[1] - b[0]))


def overlap_explicit(a, b, theta, d):
    J = rotation(theta)
    B = J.T @ np.diag(b) @ J
    D = big_det(a, b, theta)
    form = np.prod(b) * (d @ (a * d)) + np.prod(a) * (d @ B @ d)
    pref = 2 * (np.prod(a) * np.prod(b))**0.25 / np.sqrt(D)
    return pref * np.exp(-form / (2 * D))


def log_overlap_cholesky(a, b, theta, d):
    J = rotation(theta)
    B = J.T @ np.diag(b) @ J
    L = np.linalg.cholesky(np.diag(a) + B)
    g = B @ d
    y = solve_triangular(L, g, lower=True)
    return (np.log(2) + 0.25 * np.sum(np.log(a * b))
            - np.sum(np.log(np.diag(L))) - 0.5 * (d @ g - y @ y))


def overlap_quadrature(a, b, theta, d, step=0.04, log_stretch=None):
    """Trapezoidal sum; both functions are normalized on the grid."""
    n = int(round(5 / step))
    x = step * np.arange(-n, n + 1)
    q1, q2 = np.meshgrid(x, x, indexing="ij")
    c, s = np.cos(theta), np.sin(theta)
    f1 = c * (q1 - d[0]) + s * (q2 - d[1])
    f2 = -s * (q1 - d[0]) + c * (q2 - d[1])
    psi_i = np.exp(-0.5 * (a[0] * q1**2 + a[1] * q2**2))
    if log_stretch is None:
        log2 = -0.5 * b[1] * f2**2
    else:
        log2 = log_stretch(f2)
    psi_f = np.exp(-0.5 * b[0] * f1**2 + log2)
    norm = np.sqrt(np.sum(psi_i**2) * np.sum(psi_f**2))
    return np.sum(psi_i * psi_f) / norm


def final_hessian(e_f, theta):
    J = rotation(theta)
    return J.T @ np.diag(e_f**2 / HBAR2) @ J


def diagonalize_final(e_i, e_f, theta, d, force=np.zeros(2)):
    """Final ground state expanded in the initial oscillator basis."""
    sizes = (44, 30)
    xs, x2s, k2s = [], [], []
    for n, freq in zip(sizes, e_i / HBAR2):
        low = np.diag(np.sqrt(np.arange(1, n + 2)), 1)
        x = (low + low.T) / np.sqrt(2 * freq)
        diff = low - low.T
        xs.append(x[:n, :n])
        x2s.append((x @ x)[:n, :n])
        k2s.append((-0.5 * freq * diff @ diff)[:n, :n])
    F = final_hessian(e_f, theta)
    lin = F @ d + force
    one = [np.eye(n) for n in sizes]
    h1 = 0.5 * HBAR2 * k2s[0] + 0.5 * F[0, 0] * x2s[0] - lin[0] * xs[0]
    h2 = 0.5 * HBAR2 * k2s[1] + 0.5 * F[1, 1] * x2s[1] - lin[1] * xs[1]
    H = (np.kron(h1, one[1]) + np.kron(one[0], h2)
         + F[0, 1] * np.kron(xs[0], xs[1]))
    val, vec = eigh(H, subset_by_index=[0, 0])
    return val[0] + 0.5 * d @ F @ d, vec[:, 0].reshape(sizes)


def thermal_weight_sum(coef, e_i, kT):
    """Boltzmann average of squared overlaps with the final ground level."""
    p = [(1 - np.exp(-e / kT)) * np.exp(-e * np.arange(n) / kT)
         for e, n in zip(e_i, coef.shape)]
    return p[0] @ coef**2 @ p[1]


def thermal_weight_gauss(a, b, theta, d, e_i, kT):
    """Same weight from the overlap of two Gaussian phase-space densities."""
    J = rotation(theta)
    B = J.T @ np.diag(b) @ J
    coth = 1 / np.tanh(e_i / (2 * kT))
    cov_x = 0.5 * (np.diag(coth / a) + np.linalg.inv(B))
    cov_k = 0.5 * (np.diag(coth * a) + B)
    norm = np.sqrt(np.linalg.det(cov_x) * np.linalg.det(cov_k))
    return np.exp(-0.5 * d @ np.linalg.solve(cov_x, d)) / norm


# ---------- general tests of the overlap formula against quadrature ----------
rng = np.random.default_rng(7)
worst = 0.0
for _ in range(8):
    ra, rb = rng.uniform(6, 34, 2), rng.uniform(6, 34, 2)
    rt, rd = rng.uniform(-1.5, 1.5), rng.uniform(-0.9, 0.9, 2)
    ref = overlap_quadrature(ra, rb, rt, rd)
    e1 = abs(overlap_explicit(ra, rb, rt, rd) / ref - 1)
    e2 = abs(np.exp(log_overlap_cholesky(ra, rb, rt, rd)) / ref - 1)
    worst = max(worst, e1, e2)
assert worst < 1e-9

# ---------- worked example: rough SiO2 trap values ----------
e_i = np.array([0.055, 0.130])      # eV
e_f = np.array([0.048, 0.115])      # eV
d = np.array([1.0, 0.4])            # angstrom sqrt(u)
theta = np.radians(20.0)
a, b = e_i / HBAR2, e_f / HBAR2
J = rotation(theta)
B = J.T @ np.diag(b) @ J
D = big_det(a, b, theta)
D0 = big_det(a, b, 0.0)
S = overlap_explicit(a, b, theta, d)
S_I = overlap_explicit(a, b, 0.0, d)
S_F = overlap_explicit(a, b, 0.0, J @ d)
S_quad = overlap_quadrature(a, b, theta, d)
energy, coef = diagonalize_final(e_i, e_f, theta, d)
energy0, coef0 = diagonalize_final(e_i, e_f, 0.0, d)
S_diag = abs(coef[0, 0])
assert abs(S / S_quad - 1) < 1e-9
assert abs(S / S_diag - 1) < 1e-6
assert abs(S_I / abs(coef0[0, 0]) - 1) < 1e-6
assert abs(energy - e_f.sum() / 2) < 1e-8

# small-angle slopes, by central differences of the quadrature
h = 1e-3
K = -d
slope_I = d[0] * d[1] * (b[1] - b[0]) * np.prod(a) / D0
slope_F = -K[0] * K[1] * (a[1] - a[0]) * np.prod(b) / D0
num_I = (np.log(overlap_quadrature(a, b, h, d))
         - np.log(overlap_quadrature(a, b, -h, d))) / (2 * h)
num_F = (np.log(overlap_quadrature(a, b, h, -rotation(h).T @ K))
         - np.log(overlap_quadrature(a, b, -h, -rotation(-h).T @ K))) / (2 * h)
assert abs(num_I - slope_I) < 1e-4
assert abs(num_F - slope_F) < 1e-4

# prefactor change isolated by removing the displacement
zero = np.zeros(2)
pref_ratio = (overlap_quadrature(a, b, theta, zero)
              / overlap_quadrature(a, b, 0.0, zero))**2
assert abs(pref_ratio - D0 / D) < 1e-9
exp_ratio = (S / S_I)**2 / pref_ratio

# each recipe is exact when the modes of one state are degenerate
same = np.array([20.0, 20.0])
assert abs(overlap_quadrature(same, b, theta, d)
           / overlap_quadrature(same, b, 0.0, J @ d) - 1) < 1e-9
assert abs(overlap_quadrature(a, same, theta, d)
           / overlap_quadrature(a, same, 0.0, d) - 1) < 1e-9

# equal frequencies, no rotation: S^2 = exp(-sum relaxation energy/quantum)
relax_modes = 0.5 * e_i**2 / HBAR2 * d**2
assert abs(overlap_quadrature(a, a, 0.0, d)**2
           / np.exp(-np.sum(relax_modes / e_i)) - 1) < 1e-9

# ---------- rough sizes of neglected effects ----------
# The Morse stretch and the field force enter the final state only.
T = 358.15
kT = const.k * T / const.e
W = thermal_weight_sum(coef, e_i, kT)
W0 = thermal_weight_sum(coef0, e_i, kT)
assert abs(W / thermal_weight_gauss(a, b, theta, d, e_i, kT) - 1) < 1e-6
assert abs(W0 / thermal_weight_gauss(a, b, 0.0, d, e_i, kT) - 1) < 1e-6

depth = 5.0                        # eV, rough bond strength
alpha = e_f[1] / np.sqrt(2 * depth * HBAR2)
lam = 2 * depth / e_f[1]


def log_morse(q):
    return -(lam - 0.5) * alpha * q - lam * (np.exp(-alpha * q) - 1)


hq = 5e-4
for q in (-0.2, 0.0, 0.25):
    ratio2 = (np.exp(log_morse(q + hq) - log_morse(q))
              + np.exp(log_morse(q - hq) - log_morse(q)) - 2) / hq**2
    local = -0.5 * HBAR2 * ratio2 + depth * (1 - np.exp(-alpha * q))**2
    assert abs(local - (e_f[1] / 2 - e_f[1]**2 / (16 * depth))) < 5e-6
morse = []
for sign in (1, -1):
    def log_s(q, sign=sign):
        return log_morse(sign * q)
    m_mix = overlap_quadrature(a, b, theta, d, log_stretch=log_s)
    m_par = overlap_quadrature(a, b, 0.0, d, log_stretch=log_s)
    morse.append(((m_mix / S)**2, (m_par / m_mix)**2))

field = 10.0                       # MV/cm
mass = 16.0                        # u, rough oxygen mass
force = np.array([field * 0.01 / np.sqrt(mass), 0.0])
shift = np.linalg.solve(final_hessian(e_f, theta), force)
field_up = (overlap_explicit(a, b, theta, d + shift) / S)**2
field_down = (overlap_explicit(a, b, theta, d - shift) / S)**2
_, coef_field = diagonalize_final(e_i, e_f, theta, d, force)
assert abs((coef_field[0, 0] / coef[0, 0])**2 / field_up - 1) < 1e-5

eps_inf, eps_static, radius, e_lo = 2.1, 3.9, 0.3, 0.14
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
polar = coulomb * (1 / eps_inf - 1 / eps_static) / (2 * radius)
field_energy = quad(lambda r: 0.5 * coulomb / r**2, radius, np.inf)[0]
assert abs(polar - field_energy * (1 / eps_inf - 1 / eps_static)) < 1e-8
polar_factor = np.exp(-polar / e_lo)

# ---------- printed results ----------
print(f"hbar^2 = {HBAR2:.6e} eV u A^2")
print(f"initial quanta = {e_i[0]*1e3:.0f}, {e_i[1]*1e3:.0f} meV")
print(f"final quanta = {e_f[0]*1e3:.0f}, {e_f[1]*1e3:.0f} meV")
print(f"d = {d[0]:.2f}, {d[1]:.2f} A sqrt(u); angle = "
      f"{np.degrees(theta):.0f} deg")
print(f"d for mass {mass:.0f} u = {d[0]/mass**.5:.3f}, "
      f"{d[1]/mass**.5:.3f} A")
print(f"a1, a2 = {a[0]:.4f}, {a[1]:.4f} 1/(u A^2)")
print(f"b1, b2 = {b[0]:.4f}, {b[1]:.4f} 1/(u A^2)")
print(f"B11, B22, B12 = {B[0,0]:.4f}, {B[1,1]:.4f}, {B[0,1]:.4f} 1/(u A^2)")
print(f"D mixed, D unmixed = {D:.3f}, {D0:.3f} 1/(u A^2)^2")
print(f"d.A.d, d.B.d = {d@(a*d):.4f}, {d@B@d:.4f} (dimensionless)")
pref = 2 * (np.prod(a) * np.prod(b))**0.25 / np.sqrt(D)
print(f"prefactor of S = {pref:.6f}; exponent of S = {np.log(S/pref):.6f}")
print(f"S formula     = {S:.10f}")
print(f"S quadrature  = {S_quad:.10f}")
print(f"S diagonalized= {S_diag:.10f}")
print(f"worst relative error, 8 random cases = {worst:.1e}")
for step in (0.4, 0.3, 0.2, 0.1):
    err = abs(overlap_quadrature(a, b, theta, d, step) / S - 1)
    print(f"quadrature step {step:.1f} A sqrt(u): relative error {err:.1e}")
print(f"S^2 mixed = {S**2:.4e}")
print(f"S^2 recipe I = {S_I**2:.4e}; I/mixed = {(S_I/S)**2:.4f}")
print(f"S^2 recipe F = {S_F**2:.4e}; F/mixed = {(S_F/S)**2:.4f}")
print(f"mixed/I in S^2: prefactor part {pref_ratio:.4f}, "
      f"exponent part {exp_ratio:.4f}")
print(f"slope dlnS/dangle: I {slope_I:.4f}, F {slope_F:.4f} per rad")
print(f"numerical slopes:  I {num_I:.4f}, F {num_F:.4f} per rad")
F_mix = final_hessian(e_f, theta)
F_par = final_hessian(e_f, 0.0)
Jd = J @ d
print(f"relaxation energy, initial surface = {relax_modes.sum():.4f} eV")
print(f"same, recipe F = {0.5*np.sum(e_i**2*Jd**2)/HBAR2:.4f} eV")
print(f"relaxation energy, final surface = {0.5*d@F_mix@d:.4f} eV")
print(f"same, recipe I = {0.5*d@F_par@d:.4f} eV")
print("angle(deg)  S^2 mixed   I/mixed  F/mixed  linear I/mixed")
for deg in (-30, -20, -10, -5, 5, 10, 20, 30):
    t = np.radians(deg)
    s = overlap_explicit(a, b, t, d)
    s_f = overlap_explicit(a, b, 0.0, rotation(t) @ d)
    print(f"{deg:6d}     {s**2:.4e}  {(S_I/s)**2:8.4f} {(s_f/s)**2:8.4f}"
          f" {np.exp(-2*slope_I*t):8.4f}")
print(f"temperature = {T:.2f} K, kT = {kT*1e3:.2f} meV")
print(f"thermal weight into final ground level = {W:.4e}")
print(f"thermal weight / S^2 = {W/S**2:.4f}; I/mixed = {W0/W:.4f}")
print(f"Final-state Morse depth = {depth:.1f} eV; S^2 factor for +/- bond direction = "
      f"{morse[0][0]:.4f}, {morse[1][0]:.4f}")
print(f"I/mixed with Morse, +/- = {morse[0][1]:.4f}, {morse[1][1]:.4f}")
print(f"field = {field:.0f} MV/cm; shift of minimum = "
      f"{shift[0]:.4f}, {shift[1]:.4f} A sqrt(u)")
print(f"S^2 factor for field +/- = {field_up:.4f}, {field_down:.4f}")
print(f"polar inputs: eps {eps_inf:.1f}, {eps_static:.1f}; radius "
      f"{radius:.1f} nm; quantum {e_lo*1e3:.0f} meV")
print(f"polar relaxation = {polar:.4f} eV; S^2 factor = {polar_factor:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
hbar^2 = 4.180159e-03 eV u A^2
initial quanta = 55, 130 meV
final quanta = 48, 115 meV
d = 1.00, 0.40 A sqrt(u); angle = 20 deg
d for mass 16 u = 0.250, 0.100 A
a1, a2 = 13.1574, 31.0993 1/(u A^2)
b1, b2 = 11.4828, 27.5109 1/(u A^2)
B11, B22, B12 = 13.3577, 25.6360, -5.1513 1/(u A^2)
D mixed, D unmixed = 1477.808, 1444.168 1/(u A^2)^2
d.A.d, d.B.d = 18.1333, 13.3384 (dimensionless)
prefactor of S = 0.986483; exponent of S = -3.784745
S formula     = 0.0224076051
S quadrature  = 0.0224076051
S diagonalized= 0.0224076051
worst relative error, 8 random cases = 2.7e-15
quadrature step 0.4 A sqrt(u): relative error 2.5e-01
quadrature step 0.3 A sqrt(u): relative error 5.9e-02
quadrature step 0.2 A sqrt(u): relative error 5.5e-04
quadrature step 0.1 A sqrt(u): relative error 1.7e-14
S^2 mixed = 5.0210e-04
S^2 recipe I = 2.0937e-04; I/mixed = 0.4170
S^2 recipe F = 8.0348e-04; F/mixed = 1.6002
mixed/I in S^2: prefactor part 0.9772, exponent part 2.4540
slope dlnS/dangle: I 1.8165, F -1.5699 per rad
numerical slopes:  I 1.8165, F -1.5699 per rad
relaxation energy, initial surface = 0.6853 eV
same, recipe F = 0.4216 eV
relaxation energy, final surface = 0.3212 eV
same, recipe I = 0.5287 eV
angle(deg)  S^2 mixed   I/mixed  F/mixed  linear I/mixed
   -30     2.6843e-05    7.7997   0.0702   6.7011
   -20     5.1247e-05    4.0855   0.2017   3.5544
   -10     1.0529e-04    1.9885   0.5039   1.8853
    -5     1.5013e-04    1.3946   0.7339   1.3731
     5     2.8186e-04    0.7428   1.2671   0.7283
    10     3.6209e-04    0.5782   1.4859   0.5304
    20     5.0210e-04    0.4170   1.6002   0.2813
    30     5.3762e-04    0.3894   1.2359   0.1492
temperature = 358.15 K, kT = 30.86 meV
thermal weight into final ground level = 1.0344e-03
thermal weight / S^2 = 2.0601; I/mixed = 0.4533
Final-state Morse depth = 5.0 eV; S^2 factor for +/- bond direction = 0.9422, 1.0547
I/mixed with Morse, +/- = 0.3535, 0.4950
field = 10 MV/cm; shift of minimum = 0.0410, 0.0120 A sqrt(u)
S^2 factor for field +/- = 0.5508, 1.7742
polar inputs: eps 2.1, 3.9; radius 0.3 nm; quantum 140 meV
polar relaxation = 0.5275 eV; S^2 factor = 0.0231
ALL CHECKS PASSED
```
